QUESTION

Layer-potential jumps and the multipole plasmons of a metal nanosphere: where do the ½ and the (l+1)/l come from?

I model a metal nanocrystal in a memory oxide as a Drude sphere in a uniform dielectric. My assumed parameters are a plasma energy ħωₚ = 9 eV, a damping energy ħγ = 0.2 eV and a real, frequency-independent oxide permittivity εₘ = 2. All permittivities are relative.

I want to write the potential as a single layer on the surface. I then need its normal derivative on both sides, which should be (±½ + K*)σ, and the eigenvalues of K*, the Neumann–Poincaré operator. The outcome should be ε = −εₘ(l+1)/l.

How do the signs of the ½ terms follow, for the double layer too? What are the eigenvalues on a sphere? And can I check the answer by a route that doesn't evaluate the singular integrals?


ANSWER

Conventions and result

Let Γ be the sphere of radius a, with unit normal n pointing outwards. Superscripts + and − mark limits on Γ from outside and inside; in ± and ∓ the upper sign belongs to the outside. Write

x = r x̂,  y = a ŷ,  t = x̂·ŷ,  R = |x − y| = √(r² + a² − 2art).

The Green's function obeys ΔG = δ and vanishes at infinity, so G = −1/(4πR). Define

S[σ](x) = ∫_Γ G σ(y) dS(y)   (single layer)
D[μ](x) = ∫_Γ (∂G/∂n_y) μ(y) dS(y)   (double layer)

For x on Γ, let K be the integral operator with kernel ∂G/∂n_y and K* the one with kernel ∂G/∂n_x. Since electrostatics has ΔΦ = −ρ/ε₀, a potential Φ = S[σ] belongs to the surface charge density −ε₀σ.

The claims are:

(1) S[σ]⁺ = S[σ]⁻ and ∂ₙS[σ]^± = (±½ + K*)σ.
(2) D[μ]^± = (∓½ + K)μ and ∂ₙD[μ]⁺ = ∂ₙD[μ]⁻.
(3) K Yₗₘ = K* Yₗₘ = λₗ Yₗₘ with λₗ = 1/(2(2l+1)), l = 0, 1, 2, …
(4) For εₘ > 0, a source-free mode exists if and only if ε ≠ εₘ and (ε + εₘ)/(2(ε − εₘ)) is an eigenvalue of K*. This gives ε = −εₘ(l+1)/l with l = 1, 2, 3, …


ROUTE 1: split the kernel, then integrate it

Step 1. Split the radial derivative.

Differentiation gives ∂G/∂r = (r − at)/(4πR³). The definition of R gives r − at = (R² + r² − a²)/(2r). Hence

∂G/∂r = 1/(8πrR) + (r² − a²)/(8πrR³).

The first term is −G/(2r). The second contains the Poisson kernel

P = |r² − a²|/(4πaR³).

With s = +1 outside and s = −1 inside, integration against σ gives

∂ᵣS[σ] = −S[σ]/(2r) + s (a/(2r)) ∫_Γ P σ dS.   (5)

Step 2. Take the limits r → a.

For S itself, R² = (r − a)² + 2ar(1 − t) ≥ 2ar(1 − t). Near r = a, the kernel is therefore bounded by a constant times 1/√(1 − t), which is integrable over −1 < t < 1. Dominated convergence makes S[σ] continuous across Γ for continuous σ.

For the Poisson term, d(1/R)/dt = ar/R³, so

∫_Γ P dS = (|r² − a²|/(2r)) (1/|r − a| − 1/(r + a)) = (r + a − |r − a|)/(2r).

This equals 1 inside and a/r outside, and both tend to 1 at Γ. P is positive, and it tends uniformly to zero outside any fixed neighbourhood of ŷ = x̂. Thus ∫_Γ P σ dS → σ for continuous σ.

On Γ itself, with x ≠ y, the split has no second term. The kernel of K* is then 1/(8πaR), which means

K* = −S/(2a) on Γ.

The limit of (5) is ∂ₙS[σ]^± = K*σ ± ½σ. This proves (1).

Step 3. Treat the double layer.

The normal derivative at y is the derivative with respect to a at fixed directions and fixed r. The same algebra with r and a exchanged gives

∂G/∂n_y = 1/(8πaR) + (a² − r²)/(8πaR³) = −G/(2a) − (s/2)P.

On Γ this gives K = −S/(2a) = K*. The limits are D[μ]^± = Kμ ∓ ½μ, the first half of (2).

For the second half, G is homogeneous of degree −1 in (r, a), so a ∂G/∂a = −G − r ∂G/∂r. Therefore

D[μ] = −(1/a) ∂ᵣ(r S[μ]).

Off Γ, Laplace's equation reads ∂ᵣ²(rS) = −Δ_Ω S/r, where Δ_Ω is the angular Laplacian on the unit sphere. Hence

∂ᵣD[μ] = Δ_Ω S[μ]/(ar) = S[Δ_Ω μ]/(ar).

The last equality holds for twice continuously differentiable μ, because the kernel of S depends on the directions through t alone. The right-hand side is a single layer divided by ar, so it is continuous across Γ. This completes (2).

Step 4. Find the spectrum.

On Γ, R = a√(2 − 2t). The Funk–Hecke theorem applies to an integrable kernel that depends on t alone, and gives

∫_Γ Yₗₘ(ŷ)/R dS = 2πa Jₗ Yₗₘ(x̂),  Jₗ = ∫ from −1 to 1 of Pₗ(t)/√(2 − 2t) dt.

For 0 < h < 1, the Legendre generating function is 1/√(1 − 2ht + h²) = Σ hᵏPₖ(t). Orthogonality of the Pₖ then gives

∫ from −1 to 1 of Pₗ(t)/√(1 − 2ht + h²) dt = 2hˡ/(2l+1).

For h ≥ ½, the integrand is bounded in magnitude by 1/√(1 − t), so h → 1 may be taken under the integral. Thus Jₗ = 2/(2l+1), and

S Yₗₘ = −(a/(2l+1)) Yₗₘ,
K* Yₗₘ = −S Yₗₘ/(2a) = Yₗₘ/(2(2l+1)).

The Yₗₘ form a complete orthogonal set in L²(Γ), so there are no further eigenvalues. Each λₗ has multiplicity 2l+1, and the spectrum consists of the λₗ and their limit point 0. This proves (3).

Step 5. Impose the source-free condition.

Let u be harmonic on each side of Γ, continuous across it and zero at infinity, with ε ∂ₙu⁻ = εₘ ∂ₙu⁺. Set σ = ∂ₙu⁺ − ∂ₙu⁻. By (1), w = u − S[σ] has neither a jump in value nor a jump in normal derivative. Green's identity then makes w weakly harmonic in all space, and Weyl's lemma makes it harmonic. It vanishes at infinity, so w = 0 by Liouville's theorem. Every source-free potential is therefore a single layer.

The flux condition becomes

ε(−½ + K*)σ = εₘ(½ + K*)σ,
(ε − εₘ) K*σ = ½(ε + εₘ)σ.

If ε = εₘ, this forces σ = 0. Otherwise a nonzero σ must be an eigenfunction of K* with eigenvalue (ε + εₘ)/(2(ε − εₘ)). Conversely, each such eigenfunction gives a mode S[σ]. Setting the eigenvalue equal to λₗ gives

(2l+1)(ε + εₘ) = ε − εₘ,
2lε = −2(l+1)εₘ.

For l = 0 this would require εₘ = 0, which is excluded. For l ≥ 1 it gives ε = −εₘ(l+1)/l, which proves (4).


ROUTE 2: Green's identity with two known harmonic functions

This route evaluates no layer integral. It finds S and D from two linear equations.

Step 1. Write the two equations.

Take the harmonic functions

u = (r/a)ˡ Yₗₘ inside,  v = (a/r)ˡ⁺¹ Yₗₘ outside.

Both equal Yₗₘ on Γ. Their normal derivatives there are (l/a)Yₗₘ and −((l+1)/a)Yₗₘ.

Apply Green's second identity to u and G in the ball, and to v and G in the exterior. In the exterior, the outward normal on Γ is −n, and the integral over a sphere of radius L vanishes as L → ∞ because it is of order L^(−l−1). With S and D standing for S[Yₗₘ] and D[Yₗₘ], the results are

p = D − (l/a) S,
q = −D − ((l+1)/a) S.

The left-hand sides depend on the position of x:

x inside:  p = u(x), q = 0
x outside:  p = 0, q = v(x)
x on Γ:  p = q = ½Yₗₘ, with D replaced by K[Yₗₘ]

The third line follows by removing a ball of radius d around x. As d → 0, the part of its surface in either region tends to a hemisphere of area 2πd². On it, the derivative of G towards x is −1/(4πd²), so this part contributes −½Yₗₘ. The part with G times the derivative of u or v is of order d and vanishes.

Step 2. Solve them.

Adding the equations gives S, and the first then gives D:

S = −a(p + q)/(2l+1),
D = ((l+1)p − lq)/(2l+1).

Case by case:

Inside:  S = −(a/(2l+1)) (r/a)ˡ Yₗₘ,  D = ((l+1)/(2l+1)) (r/a)ˡ Yₗₘ
Outside:  S = −(a/(2l+1)) (a/r)ˡ⁺¹ Yₗₘ,  D = −(l/(2l+1)) (a/r)ˡ⁺¹ Yₗₘ
On Γ:  S = −(a/(2l+1)) Yₗₘ,  K Yₗₘ = Yₗₘ/(2(2l+1))

The kernel of K* is that of K with x and y exchanged. Both kernels are real and of order 1/R on a smooth surface, so the order of integration may be exchanged in matrix elements. In the complete orthonormal set proportional to the Yₗₘ, K is diagonal with real entries, and its adjoint K* has the same entries. This proves (3).

Step 3. Read off the jumps.

S is continuous at r = a. The remaining one-sided values are

∂ₙS⁺ = ((l+1)/(2l+1)) Yₗₘ = (½ + λₗ) Yₗₘ
∂ₙS⁻ = −(l/(2l+1)) Yₗₘ = (−½ + λₗ) Yₗₘ
D⁺ = −(l/(2l+1)) Yₗₘ = (−½ + λₗ) Yₗₘ
D⁻ = ((l+1)/(2l+1)) Yₗₘ = (½ + λₗ) Yₗₘ
∂ₙD⁺ = ∂ₙD⁻ = (l(l+1)/((2l+1)a)) Yₗₘ

These are (1) and (2) for each harmonic. The harmonic coefficients of an infinitely differentiable density fall faster than any power of l. Its series may therefore be differentiated term by term up to Γ, and the relations extend to all such densities.

Step 4. Match the fields.

Expand a source-free potential in harmonics. Regularity at the centre leaves (r/a)ˡ inside, and decay at infinity leaves (a/r)ˡ⁺¹ outside. Continuity gives both terms the same amplitude A. Continuity of the normal displacement gives

ε l A = −εₘ(l+1) A.

For l = 0 this forces A = 0. For l ≥ 1, a nonzero A requires ε = −εₘ(l+1)/l. Substitution gives

(ε + εₘ)/(2(ε − εₘ)) = (−1/l)/(−2(2l+1)/l) = 1/(2(2l+1)) = λₗ.

The map from ε to this ratio is one-to-one for ε ≠ εₘ, and l = 0 would need εₘ = 0. The matching condition is therefore the eigenvalue condition in (4).


WHAT EACH ROUTE ASSUMES

Route 1 uses the spherical shape in the kernel split and in the Funk–Hecke theorem. The jumps of ∂ₙS and D need a continuous density; the proof that ∂ₙD is continuous needs a twice continuously differentiable one. The mode argument needs normal derivatives that are continuous up to Γ from each side.

Route 2 uses the known solid harmonics, Green's identity and the hemisphere limit. Its jump relations are proved for infinitely differentiable densities. Its mode argument needs a harmonic expansion whose value and flux can be matched term by term on Γ.

Both routes use the completeness of the spherical harmonics. For the modes, both assume a static potential at each frequency, a sharp interface without free surface charge, and a uniform, local, isotropic permittivity on each side. The constant ε may be complex in either argument.


YOUR NANOCRYSTAL

With time dependence e^(−iωt), take the Drude form

ε(ω) = 1 − ωₚ²/(ω(ω + iγ)).

Setting it equal to −εₘ(l+1)/l gives

ω(ω + iγ) = Ωₗ²,  Ωₗ = ωₚ √(l/(l + (l+1)εₘ)),
ω = ±√(Ωₗ² − γ²/4) − iγ/2.

For your assumed parameters, the positive-frequency modes are:

l = 1:  λ = 1/6,  ε = −4,  ħ Re ω = 4.02 eV
l = 2:  λ = 1/10,  ε = −3,  ħ Re ω = 4.50 eV
l = 3:  λ = 1/14,  ε = −2.67,  ħ Re ω = 4.70 eV

Each of these amplitudes decays by a factor e in the time 2/γ = 6.58 fs. The radius a has cancelled from the mode condition.

Since Ωₗ² = ωₚ²/(1 + εₘ + εₘ/l), the mode energies rise with l. As l → ∞, λₗ → 0, ε → −εₘ and Ωₗ → ωₚ/√(1 + εₘ). In this model, ħΩₗ tends to 5.20 eV.